# Does a changed electric-modulus peak mean changed ion dynamics in glass?: verification in Python

```python
"""
Result under test: for a FIXED dispersive ionic conductivity sigma(w), changing
only the high-frequency permittivity eps_inf changes the SHAPE of the peak in
M'' = Im(1/eps), eps = eps_inf + sigma/(i w eps0), time factor exp(+i w t).
The shape is kept if sigma is constant, or a pure power law without dc plateau.
Main model: sigma = sigma0 * s / ln(1+s), s = i w tau (random free-energy
barrier form); its ionic permittivity step is delta_eps = sigma0 tau/(2 eps0).
K = 2 delta_eps, g = K/eps_inf, u = ln(w tau).
FWHM = full width at half maximum of M'' in decades of frequency.
beta = exponent of the stretched exponential whose M'' has the same FWHM.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs: rough values for a sodium silicate glass; ----------
# eps_list deliberately goes beyond the range of such glasses
temperature = 400.0            # K
sigma0_cm = 1.0e-6             # S/cm
delta_eps = 10.0
activation = 0.65              # eV
area_cm2, thickness_nm = 1.0, 1.0e6
eps_list = [4.0, 8.0, 16.0, 32.0]
power_n = 0.6                  # exponent of the comparison conductivity

sigma0 = 100.0 * sigma0_cm     # S/m
K = 2.0 * delta_eps
tau = K * const.epsilon_0 / sigma0
kT = const.k * temperature / const.e   # eV


# ---------- ionic part of the permittivity, as a function of s ----------
def chi_barrier(s, strength=K):
    return strength / np.log1p(s)


def chi_dc_plus_power(s):
    return K * (1 + s**power_n) / s


def chi_constant(s):
    return K / s


def chi_power_only(s):
    return K * s**(power_n - 1)


def modulus(chi, eps_inf):
    return lambda u: 1 / (eps_inf + chi(1j * np.exp(u)))


def loss(chi, eps_inf):
    m = modulus(chi, eps_inf)
    return lambda u: m(u).imag


def peak_data(curve):
    """ln(position), height, lower and upper half-width in decades."""
    def at(u):
        return float(curve(np.array([u]))[0])
    grid = np.linspace(-30, 30, 601)
    guess = grid[np.argmax(curve(grid))]
    found = minimize_scalar(lambda u: -at(u), method="bounded",
                            bounds=(guess - 0.2, guess + 0.2),
                            options={"xatol": 1e-10})
    top, height = found.x, -found.fun
    low = brentq(lambda u: at(u) - height / 2, top - 40, top)
    high = brentq(lambda u: at(u) - height / 2, top, top + 60)
    return top, height, (top - low) / np.log(10), (high - top) / np.log(10)


def fwhm(curve):
    return sum(peak_data(curve)[2:])


def shape_difference(chi, eps_a, eps_b):
    """Largest gap between two peaks after aligning position and height."""
    x = np.linspace(-6, 6, 601)
    scaled = []
    for eps_inf in (eps_a, eps_b):
        curve = loss(chi, eps_inf)
        top, height = peak_data(curve)[:2]
        scaled.append(curve(top + x) / height)
    return np.max(np.abs(scaled[0] - scaled[1]))


def stretched_loss(beta):
    """M'' for field decay exp(-t**beta), by a rotated time contour."""
    log_v = np.arange(-30, 5, 0.05)
    v = np.exp(log_v)
    turn = np.exp(-1j * np.pi / 4)

    def curve(u):
        ratio = np.exp(beta * (log_v[None, :] - np.asarray(u)[:, None]))
        f = np.exp(-1j * v * turn - ratio * turn**beta)
        return (1j * turn * 0.05 * (f * v).sum(axis=1)).imag
    return curve


def matched_beta(width):
    return brentq(lambda b: fwhm(stretched_loss(b)) - width, 0.3, 0.9999,
                  xtol=1e-6)


# ---------- test: field decay of an explicit network of ionic elements ----
# One conductor plus Debye elements, identical for every eps_inf.
step, y_top = 0.2, 16.0
y = np.arange(-25.0, y_top + step / 2, step)
quad_weight = np.full(y.size, step)
quad_weight[[0, -1]] *= 0.5
rates = np.concatenate(([0.0], 1 + np.exp(y)))
coupling = np.concatenate(
    ([1.0], np.sqrt(quad_weight * np.exp(y) / (y**2 + np.pi**2))))
# elements faster than the cut respond at once in the tested range
instant = (np.pi / 2 - np.arctan(y_top / np.pi)) / np.pi
w_test = np.logspace(-3, 1.4, 60)
s_test = 1j * w_test
sigma_true = (s_test / np.log1p(s_test)).real
network_error = 0.0
sigma_error = 0.0
for eps_inf in eps_list:
    c = eps_inf / K + instant
    decay, modes = np.linalg.eigh(np.diag(rates)
                                  + np.outer(coupling, coupling) / c)
    assert decay.min() > 0
    amplitude = (modes.T @ coupling)**2 / (decay * c**2)
    m_net = (amplitude * s_test[:, None]
             / (s_test[:, None] + decay)).sum(axis=1)
    m_formula = K * modulus(chi_barrier, eps_inf)(np.log(w_test))
    network_error = max(network_error,
                        np.max(np.abs(m_net.imag / m_formula.imag - 1)))
    sigma_back = w_test * m_net.imag / np.abs(m_net)**2
    sigma_error = max(sigma_error, np.max(np.abs(sigma_back / sigma_true - 1)))
assert network_error < 1e-4
assert sigma_error < 1e-4

# ---------- test: M'' alone fixes M' (dispersion relation) ----------
offset = (np.arange(-400, 400) + 0.5) * 0.1
kk_error = 0.0
for chi in (chi_barrier, chi_dc_plus_power):
    for u0 in (-2.0, 0.0, 2.0):
        kernel = 1 / (1 - np.exp(2 * offset))
        real_part = 2 / np.pi * 0.1 * np.sum(
            loss(chi, 8.0)(u0 + offset) * kernel)
        direct = modulus(chi, 8.0)(u0).real
        kk_error = max(kk_error, abs(real_part / direct - 1))
assert kk_error < 1e-6

# ---------- test: peak equation against numerical maximization ----------
rows = []
for eps_inf in eps_list:
    g = K / eps_inf
    top, height, low, high = peak_data(loss(chi_barrier, eps_inf))
    theta = brentq(lambda t: t * (np.tan(t) + 1 / np.cos(t))
                   + np.log(np.cos(t)) - g, 1e-9, np.pi / 2 - 1e-6)
    assert abs(np.tan(theta) / np.exp(top) - 1) < 1e-5
    rows.append((eps_inf, g, top, height, low, high,
                 matched_beta(low + high)))

# ---------- test: Debye limit, and narrowing with rising eps_inf ----------
debye_width = 2 * np.log10(2 + np.sqrt(3))
top, height, low, high = peak_data(loss(chi_barrier, 1e4))
assert abs(low + high - debye_width) < 1e-4
assert abs(np.exp(top) * (1e4 + delta_eps) / K - 1) < 2e-5
assert abs(fwhm(stretched_loss(1.0)) - debye_width) < 1e-5
scan = np.geomspace(2, 200, 15)
for chi in (chi_barrier, chi_dc_plus_power):
    assert np.all(np.diff([fwhm(loss(chi, e)) for e in scan]) < 0)

# ---------- test: who changes shape and who does not ----------
change_barrier = shape_difference(chi_barrier, 8, 16)
change_dc_power = shape_difference(chi_dc_plus_power, 8, 16)
change_constant = shape_difference(chi_constant, 8, 16)
change_power = shape_difference(chi_power_only, 8, 16)
assert change_barrier > 0.02 and change_dc_power > 0.02
assert change_constant < 1e-5 and change_power < 1e-5

# ---------- test: parallel capacitor in SI against atomic units ----------
thickness = thickness_nm * 1e-9
c_empty = const.epsilon_0 * area_cm2 * 1e-4 / thickness
c_parallel = 8 * c_empty
omega = w_test / tau
sigma_si = sigma0 * s_test / np.log1p(s_test)
admittance = (sigma_si * area_cm2 * 1e-4 / thickness
              + 1j * omega * (8 * c_empty + c_parallel))
m_circuit = 1j * omega * c_empty / admittance
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
sigma_au = sigma_si * const.hbar * bohr / const.e**2
omega_au = omega * const.hbar / hartree
m_atomic = 1 / (16 + 4 * np.pi * sigma_au / (1j * omega_au))
assert np.max(np.abs(m_circuit / m_atomic - 1)) < 1e-7

# ---------- neglected effects, for eps_inf = 8 ----------
base_top = rows[1][2]
base_width = rows[1][4] + rows[1][5]
flat_loss = 0.05               # rough nearly constant loss


def chi_with_flat_loss(s):
    return chi_barrier(s) - 2 / np.pi * flat_loss * np.log(s)


shift_flat = fwhm(loss(chi_with_flat_loss, 8)) - base_width
stray_pf = 0.1
shift_stray = fwhm(loss(chi_barrier, 8 + stray_pf * 1e-12 / c_empty)
                   ) - base_width
warm = temperature + 1.0
sigma_ratio = temperature / warm * np.exp(
    activation / kT * (1 - temperature / warm))
K_warm = K * temperature / warm          # delta_eps taken as 1/T
warm_peak = peak_data(loss(lambda s: chi_barrier(s, K_warm), 8))
shift_warm = warm_peak[2] + warm_peak[3] - base_width
tau_ratio = (K_warm / K) / sigma_ratio
peak_shift = np.exp(warm_peak[0] - base_top) / tau_ratio - 1
voltage, hop_nm, layer_nm = 1.0, 0.3, 0.5
field_mv_cm = voltage / (thickness_nm * 1e-7) * 1e-6
field_argument = hop_nm * voltage / thickness_nm / (2 * kT)
coulomb_ev_nm = const.e / (4 * np.pi * const.epsilon_0) * 1e9
binding_change = coulomb_ev_nm / hop_nm * (1 / 8 - 1 / 16)

# ---------- output ----------
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"sigma0 {sigma0_cm:.1e} S/cm, delta_eps {delta_eps:.1f}")
print(f"tau {tau*1e6:.4f} us, 1/(2 pi tau) {1e-3/(2*np.pi*tau):.2f} kHz")
print("Barrier model, fixed sigma(w), only eps_inf varied:")
for eps_inf, g, top, height, low, high, beta in rows:
    f_khz = np.exp(top) / (2 * np.pi * tau) * 1e-3
    print(f"eps_inf {eps_inf:.0f}: g {g:.3f}, peak {f_khz:.2f} kHz, "
          f"M'' max {height:.5f}")
    print(f"   half-widths low {low:.3f}, high {high:.3f}; "
          f"FWHM {low+high:.3f} decades; beta {beta:.3f}")
print(f"Debye FWHM {debye_width:.4f} decades")
print(f"dc + power law, exponent {power_n}: FWHM in decades")
for eps_inf in eps_list:
    print(f"   eps_inf {eps_inf:.0f}: "
          f"{fwhm(loss(chi_dc_plus_power, eps_inf)):.3f}")
print("Largest gap of aligned peaks, eps_inf 8 against 16 (peak = 1):")
print(f"   barrier model {change_barrier:.4f}")
print(f"   dc + power law {change_dc_power:.4f}")
print(f"   constant sigma {change_constant:.1e}")
print(f"   pure power law {change_power:.1e}")
print("sigma'/sigma0 of the barrier model, same for every eps_inf:")
for x in (0.1, 1.0, 10.0):
    print(f"   w tau {x:4.1f}: {(1j*x/np.log1p(1j*x)).real:.4f}")
print(f"network: max relative error M'' {network_error:.1e}, "
      f"sigma' {sigma_error:.1e}")
print(f"dispersion relation: max relative error {kk_error:.1e}")
print(f"plate {area_cm2:.0f} cm2 x {thickness_nm:.0e} nm: "
      f"empty capacitance {c_empty*1e12:.4f} pF")
print(f"parallel capacitor for eps_inf 8 -> 16: {c_parallel*1e12:.3f} pF")
print("Neglected effects at eps_inf 8:")
print(f"   flat loss {flat_loss}: FWHM change {shift_flat:+.4f} decades")
print(f"   stray {stray_pf} pF: FWHM change {shift_stray:+.4f} decades")
print(f"   +1 K (barrier {activation} eV): peak shift {100*peak_shift:+.2f} %, "
      f"FWHM change {shift_warm:+.5f} decades")
print(f"   {voltage:.0f} V: field {field_mv_cm:.1e} MV/cm, hop {hop_nm} nm, "
      f"nonlinearity {field_argument**2/6:.1e}")
print(f"   two ideal {layer_nm} nm electrode layers: M' shift "
      f"{2*layer_nm/thickness_nm:.1e} of 1/eps_inf, M'' shift none")
print(f"   chemical change 8 -> 16: Coulomb binding at {hop_nm} nm "
      f"changes by {binding_change:.3f} eV")
print(f"   as a rate factor exp(change/kT): {np.exp(binding_change/kT):.1e}")
print("all assertions hold")
```

Output:

```
temperature 400 K, kT 0.03447 eV
sigma0 1.0e-06 S/cm, delta_eps 10.0
tau 1.7708 us, 1/(2 pi tau) 89.88 kHz
Barrier model, fixed sigma(w), only eps_inf varied:
eps_inf 4: g 5.000, peak 218.26 kHz, M'' max 0.03989
   half-widths low 0.740, high 1.687; FWHM 2.427 decades; beta 0.450
eps_inf 8: g 2.500, peak 128.80 kHz, M'' max 0.02924
   half-widths low 0.653, high 1.144; FWHM 1.797 decades; beta 0.613
eps_inf 16: g 1.250, peak 76.32 kHz, M'' max 0.01957
   half-widths low 0.605, high 0.842; FWHM 1.446 decades; beta 0.770
eps_inf 32: g 0.625, peak 44.15 kHz, M'' max 0.01196
   half-widths low 0.583, high 0.682; FWHM 1.264 decades; beta 0.891
Debye FWHM 1.1439 decades
dc + power law, exponent 0.6: FWHM in decades
   eps_inf 4: 3.393
   eps_inf 8: 2.786
   eps_inf 16: 2.184
   eps_inf 32: 1.778
Largest gap of aligned peaks, eps_inf 8 against 16 (peak = 1):
   barrier model 0.1309
   dc + power law 0.1474
   constant sigma 1.1e-08
   pure power law 4.2e-09
sigma'/sigma0 of the barrier model, same for every eps_inf:
   w tau  0.1: 1.0008
   w tau  1.0: 1.0657
   w tau 10.0: 1.9644
network: max relative error M'' 6.2e-06, sigma' 8.0e-08
dispersion relation: max relative error 4.8e-15
plate 1 cm2 x 1e+06 nm: empty capacitance 0.8854 pF
parallel capacitor for eps_inf 8 -> 16: 7.083 pF
Neglected effects at eps_inf 8:
   flat loss 0.05: FWHM change +0.0431 decades
   stray 0.1 pF: FWHM change -0.0094 decades
   +1 K (barrier 0.65 eV): peak shift +4.62 %, FWHM change -0.00168 decades
   1 V: field 1.0e-05 MV/cm, hop 0.3 nm, nonlinearity 3.2e-12
   two ideal 0.5 nm electrode layers: M' shift 1.0e-06 of 1/eps_inf, M'' shift none
   chemical change 8 -> 16: Coulomb binding at 0.3 nm changes by 0.300 eV
   as a rate factor exp(change/kT): 6.0e+03
all assertions hold
```
